# Linear-parabolic oxide growth from oxidant diffusion and first-order interface reaction: verification in Python

```python
# Result under test: linear-parabolic (Deal-Grove) growth of an oxide,
#   x^2 + A x = B (t + tau),  A = 2 D (1/k + 1/h),  B = 2 D Cs / N,
#   tau = (x0^2 + A x0) / B.
# x: oxide thickness, x0: its starting value, t: time, D: oxidant diffusivity,
# k: first-order interface rate constant, h: gas-to-oxide transfer coefficient,
# Cs: equilibrium dissolved oxidant concentration, N: oxidant molecules built
# into unit volume of oxide, eps = Cs/N.
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import erf


def coefficients(D, k, h, Cs, N):
    return 2 * D * (1 / k + 1 / h), 2 * D * Cs / N


def thickness(t, x0, A, B):
    return -A / 2 + np.sqrt(A**2 / 4 + x0**2 + A * x0 + B * t)


def grid_flux(x, D, k, h, Cs, n=20):
    """Steady interface flux from a finite-difference diffusion problem."""
    g = D * n / x
    matrix = np.zeros((n + 1, n + 1))
    source = np.zeros(n + 1)
    matrix[0, 0], matrix[0, 1], source[0] = h + g, -g, h * Cs
    for j in range(1, n):
        matrix[j, j - 1:j + 2] = [-g, 2 * g, -g]
    matrix[n, n - 1], matrix[n, n] = -g, g + k
    return k * np.linalg.solve(matrix, source)[n]


def grow(x0, times, D, k, h, Cs, N):
    """Integrate the growth rate obtained from the grid flux."""
    sol = solve_ivp(lambda t, s: [grid_flux(s[0], D, k, h, Cs) / N],
                    (0, times[-1]), [x0], t_eval=times, method="LSODA",
                    rtol=1e-10, atol=1e-10 * x0)
    assert sol.success
    return sol.y[0]


# --- Closed form, limits and crossover against grid flux (scaled units) ---
model = dict(D=1.0, k=1.0, h=4.0, Cs=1.0, N=1.0)
A1, B1 = coefficients(**model)
start = 1e-3
tau1 = (start**2 + A1 * start) / B1
times = np.array([0.01, A1**2 / B1 - tau1, 9.9, 10.0, 10.1, 1e5])
xs = grow(start, times, **model)
s = times + tau1
assert np.allclose(xs, thickness(times, start, A1, B1), rtol=1e-6, atol=0)
linear_short = B1 * s[0] / A1
assert abs(xs[0] / (linear_short * (1 - B1 * s[0] / A1**2)) - 1) < 1e-4
assert abs((linear_short / xs[0] - 1) / (xs[0] / A1) - 1) < 1e-3
offset = np.sqrt(B1 * s[-1]) - xs[-1]
assert abs(offset - A1 / 2 + A1**2 / (8 * np.sqrt(B1 * s[-1]))) < 1e-3
crossing = xs[1] / A1
assert abs(crossing - (np.sqrt(5) - 1) / 2) < 1e-5
slope = np.log(xs[4] / xs[2]) / np.log(s[4] / s[2])
assert abs(slope - (xs[3] + A1) / (2 * xs[3] + A1)) < 1e-4
# Thin oxide does not feel D; thick oxide does not feel k.
assert abs(grid_flux(1e-4, 2, 1, 4, 1) / grid_flux(1e-4, 1, 1, 4, 1) - 1) < 1e-3
assert abs(grid_flux(1e4, 1, 2, 4, 1) / grid_flux(1e4, 1, 1, 4, 1) - 1) < 1e-3


# --- Reciprocal rate is linear in x only for a first-order reaction ---
def inverse_rate_bend(order):
    inverse = []
    for x in (0.0, 1.0, 2.0):
        c = brentq(lambda c: 1 - c - x * c**order, 0, 1, xtol=1e-14)
        inverse.append(1 / c**order)
    return inverse[0] - 2 * inverse[1] + inverse[2]


bend1, bend2 = inverse_rate_bend(1), inverse_rate_bend(2)
assert abs(bend1) < 1e-10 and abs(bend2) > 0.1


# --- Full time-dependent diffusion with a moving interface ---
def moving_boundary(eps, x0=0.5, growth=20.0, h=2.0, n=80):
    """Units D = k = Cs = 1. Oxide starts empty of oxidant.
    State: x times cell concentrations, then x itself."""
    inner_faces = np.arange(1, n) / n

    def rhs(t, state):
        x = state[-1]
        u = state[:-1] / x
        g = 2 * n / x
        wall = 2 * g * u[-1] / (1 + g + np.sqrt((1 + g)**2 + 4 * eps * g * u[-1]))
        speed = eps * wall
        flux = np.empty(n + 1)
        flux[0] = (1 - u[0]) / (1 / h + 1 / g)
        flux[1:-1] = ((u[:-1] - u[1:]) * n / x
                      - inner_faces * speed * (u[:-1] + u[1:]) / 2)
        flux[-1] = wall
        return np.append(n * (flux[:-1] - flux[1:]), speed)

    A, B = 2 * (1 + 1 / h), 2 * eps
    t_end = growth / B
    sol = solve_ivp(rhs, (0, t_end), np.append(np.zeros(n), x0), method="BDF",
                    t_eval=np.linspace(0.1, 1, 10) * t_end, rtol=1e-8, atol=1e-10)
    assert sol.success
    x = sol.y[-1]
    u = sol.y[:-1] / x
    assert u.min() > -1e-7 and u.max() < 1 + 1e-7
    z = (np.arange(n) + 0.5)[:, None] / n * x
    moment = np.sum((z + 1 / h) * u, axis=0) * x / n
    G, G0 = x**2 + A * x, x0**2 + A * x0
    stored = 2 * eps * moment
    assert np.all(abs(G - G0 - B * sol.t + stored) < 0.01 * stored)
    assert np.all(G >= (G0 + B * sol.t) / (1 + eps))
    assert np.all(G <= (1 + eps) * G0 + B * sol.t)
    return ((G0 + B * sol.t - G) / G)[-1]


eps_pair = (0.04, 0.01)
lags = [moving_boundary(e) for e in eps_pair]
scaled_lags = [lag / e for lag, e in zip(lags, eps_pair)]
assert abs(scaled_lags[0] / scaled_lags[1] - 1) < 0.05

# --- Purely diffusion-limited similarity solution, x = 2 lam sqrt(D t) ---
eps_s = 0.01
lam = brentq(lambda q: np.sqrt(np.pi) * q * np.exp(q * q) * erf(q) - eps_s,
             1e-6, 1, xtol=1e-14)
B_loss = (1 - 4 * lam**2 / (2 * eps_s)) / eps_s
assert abs(B_loss - 1 / 3) < 0.003

# --- Worked example: rough regime of silicon in dry oxygen near 1000 C ---
nm, hour, cm = 1e-9, 3600.0, 1e-2
T = constants.zero_Celsius + 1000.0
D, k, h = 7e-9 * cm**2, 8e-4 * cm, 100 * cm
Cs, N, N_si = 5e16 / cm**3, 2.2e22 / cm**3, 5.0e22 / cm**3
x0 = 25 * nm
A, B = coefficients(D, k, h, Cs, N)
G0 = x0**2 + A * x0
tau = G0 / B
x_hour = thickness(hour, x0, A, B)
x_check = grow(x0, np.array([0.5, 1.0]) * hour, D, k, h, Cs, N)[-1]
assert abs(x_check / x_hour - 1) < 1e-6
target = 100 * nm
t_target = (target**2 + A * target - G0) / B
flux_target = grid_flux(target, D, k, h, Cs)
Ci_ratio = flux_target / k / Cs
C0_ratio = 1 - flux_target / h / Cs
assert abs(Ci_ratio * (1 + k / h + k * target / D) - 1) < 1e-8

# --- Sizes of neglected effects on the one-hour thickness ---
eps = Cs / N
storage = eps * (G0 + B * hour) / (2 * x_hour + A)
gas_side = thickness(hour, x0, 2 * D / k, B) - x_hour
surplus_factor, surplus_length = 4.0, 7 * nm


def thin_surplus(x_start):
    def rate(t, y):
        extra = surplus_factor * B / A * np.exp(-y[0] * nm / surplus_length)
        return [(B / (A + 2 * y[0] * nm) + extra) / nm]
    sol = solve_ivp(rate, (0, hour), [x_start / nm], rtol=1e-9, atol=1e-9)
    assert sol.success
    return sol.y[0, -1] * nm - thickness(hour, x_start, A, B)


surplus25, surplus2 = thin_surplus(x0), thin_surplus(2 * nm)
orientation_factor = 1.7
A_o, B_o = coefficients(D, k * orientation_factor, h, Cs, N)
orientation = thickness(hour, x0, A_o, B_o) - x_hour
kB_eV = constants.k / constants.e
E_D, E_k, dT = 1.2, 2.0, 5.0
inverse_shift = (1 / T - 1 / (T + dT)) / kB_eV
A_T, B_T = coefficients(D * np.exp(E_D * inverse_shift),
                        k * np.exp(E_k * inverse_shift), h, Cs, N)
furnace = thickness(hour, x0, A_T, B_T) - x_hour

print("INPUTS (rough, dry-oxygen silicon regime)")
print(f"temperature = {T:.2f} K")
print(f"D = {D / cm**2:.2e} cm2/s")
print(f"k = {k / cm:.2e} cm/s")
print(f"h = {h / cm:.1f} cm/s")
print(f"C* = {Cs * cm**3:.2e} cm^-3")
print(f"N = {N * cm**3:.2e} cm^-3")
print(f"silicon atom density = {N_si * cm**3:.2e} cm^-3")
print(f"starting thickness = {x0 / nm:.1f} nm")
print("GROWTH LAW")
print(f"A = {A / nm:.2f} nm")
print(f"B = {B * hour / nm**2:.1f} nm2/h = {B:.4e} m2/s")
print(f"B/A = {B / A * hour / nm:.2f} nm/h")
print(f"initial rate B/(A+2x0) = {B / (A + 2 * x0) * hour / nm:.2f} nm/h")
print(f"tau = {tau / hour:.4f} h")
print(f"A^2/B = {A**2 / B / hour:.3f} h")
print("t (h) | x | linear | parabolic | parabolic - A/2 (nm)")
for t_h in (0.1, 1.0, 10.0, 100.0):
    total = t_h * hour + tau
    root = np.sqrt(B * total)
    row = [thickness(t_h * hour, x0, A, B), B / A * total, root, root - A / 2]
    print(f"{t_h:5.1f} | " + " | ".join(f"{v / nm:.2f}" for v in row))
print(f"time to reach {target / nm:.0f} nm = {t_target / hour:.3f} h")
print(f"there: C_i/C* = {Ci_ratio:.4f}, 1 - C_0/C* = {1 - C0_ratio:.2e}")
print(f"there: local exponent = {(target + A) / (2 * target + A):.4f}")
print(f"there: silicon consumed = {N / N_si * (target - x0) / nm:.1f} nm")
print(f"there: diffusion time x^2/D = {target**2 / D:.4f} s")
print("NEGLECTED EFFECTS, change of x after 1 h")
print(f"eps = C*/N = {eps:.3e}")
print(f"oxidant storage, about at most = {storage / nm:.2e} nm")
print(f"dropping gas-side resistance = {gas_side / nm:.2e} nm")
print(f"surplus rate: {surplus_factor:.0f} B/A, decay {surplus_length / nm:.0f} nm")
print(f"thin-oxide surplus, 25 nm start = {surplus25 / nm:.2f} nm")
print(f"thin-oxide surplus, 2 nm start = {surplus2 / nm:.2f} nm")
print(f"orientation, k times {orientation_factor} = {orientation / nm:.2f} nm")
print(f"energies of D and k = {E_D}, {E_k} eV")
print(f"furnace {dT:.0f} K hotter = {furnace / nm:.2f} nm")
print("TESTS (scaled units)")
print(f"x/A where asymptotes cross = {crossing:.5f}")
print(f"late parabolic offset / A = {offset / A1:.4f}")
for e, lag, ratio in zip(eps_pair, lags, scaled_lags):
    print(f"eps {e}: lag of x^2+Ax = {lag:.5f}, lag/eps = {ratio:.4f}")
print(f"diffusion limit: loss of B / eps = {B_loss:.4f}")
print(f"bend of 1/rate: order 1 {abs(bend1):.1e}, order 2 {bend2:.4f}")
print("no test failed")
```

Output:

```
INPUTS (rough, dry-oxygen silicon regime)
temperature = 1273.15 K
D = 7.00e-09 cm2/s
k = 8.00e-04 cm/s
h = 100.0 cm/s
C* = 5.00e+16 cm^-3
N = 2.20e+22 cm^-3
silicon atom density = 5.00e+22 cm^-3
starting thickness = 25.0 nm
GROWTH LAW
A = 175.00 nm
B = 11454.5 nm2/h = 3.1818e-18 m2/s
B/A = 65.45 nm/h
initial rate B/(A+2x0) = 50.91 nm/h
tau = 0.4365 h
A^2/B = 2.674 h
t (h) | x | linear | parabolic | parabolic - A/2 (nm)
  0.1 | 29.98 | 35.12 | 78.39 | -9.11
  1.0 | 67.78 | 94.03 | 128.28 | 40.77
 10.0 | 269.15 | 683.11 | 345.75 | 258.25
100.0 | 988.65 | 6573.97 | 1072.59 | 985.09
time to reach 100 nm = 1.964 h
there: C_i/C* = 0.4667, 1 - C_0/C* = 3.73e-06
there: local exponent = 0.7333
there: silicon consumed = 33.0 nm
there: diffusion time x^2/D = 0.0143 s
NEGLECTED EFFECTS, change of x after 1 h
eps = C*/N = 2.273e-06
oxidant storage, about at most = 1.20e-04 nm
dropping gas-side resistance = 1.93e-04 nm
surplus rate: 4 B/A, decay 7 nm
thin-oxide surplus, 25 nm start = 0.77 nm
thin-oxide surplus, 2 nm start = 7.38 nm
orientation, k times 1.7 = 12.29 nm
energies of D and k = 1.2, 2.0 eV
furnace 5 K hotter = 2.31 nm
TESTS (scaled units)
x/A where asymptotes cross = 0.61803
late parabolic offset / A = 0.4993
eps 0.04: lag of x^2+Ax = 0.01262, lag/eps = 0.3154
eps 0.01: lag of x^2+Ax = 0.00317, lag/eps = 0.3169
diffusion limit: loss of B / eps = 0.3318
bend of 1/rate: order 1 0.0e+00, order 2 -0.2361
no test failed
```
